# Isolated hydroxyls on a randomly covered surface

**Question**

I am working through an exercise on surface hydroxyls before atomic layer deposition. It says: hydroxyls are placed at random at 2 per square nanometre; show that 57 percent have no neighbour within 0.30 nm.

My attempt was to draw a disc of radius 0.30 nm around one hydroxyl. Its area is $0.2827\ \mathrm{nm^2}$, so it holds $2\times0.2827=0.565$ other hydroxyls on average. I concluded that 56.5 percent have a neighbour and 43.5 percent have none. That is not the stated answer. Where does the argument fail? And can I use the 57 percent for a real oxide film?

**Answer**

Your disc and your average are right. The error is in reading the average number of neighbours as the probability of having a neighbour. A hydroxyl with two neighbours adds two to the total behind the average, but it is still one hydroxyl that is not isolated.

**What "random" means here**

Take $N$ hydroxyls as points on a flat surface of area $A$, with density $\rho=N/A$. Each position is uniform over the surface and independent of all the others. Opposite edges are joined, so that no hydroxyl is special for lying near an edge. "Isolated" means that no other hydroxyl lies at a distance $r$ or less. Lengths are in nanometres. The problem contains no $\hbar$, charge or mass, so atomic units would change nothing in the algebra.

**The probability of an empty disc**

Fix one hydroxyl. Any one of the others falls in its disc with probability

$$p=\frac{\pi r^2}{A}=\frac{m}{N},\qquad m=\pi\rho r^2 ,$$

and misses it with probability $1-p$. The other $N-1$ positions are independent, so the probabilities of missing multiply:

$$P_0(N)=\left(1-\frac{m}{N}\right)^{N-1}.$$

To let the surface grow at fixed density, take the logarithm and use $\ln(1-x)=-x-x^2/2-\dots$ with $x=m/N$:

$$\ln P_0(N)=(N-1)\left(-\frac{m}{N}-\frac{m^2}{2N^2}-\dots\right)
=-m+\frac{m-m^2/2}{N}+O\!\left(\frac1{N^2}\right).$$

The correction vanishes for large $N$, which leaves

$$P_0=e^{-m}=e^{-\pi\rho r^2}.$$

This is also the expected isolated fraction. Let $X_i=1$ if hydroxyl $i$ is isolated and $X_i=0$ otherwise. The fraction is $F=\frac1N\sum_iX_i$, and each $X_i$ has mean $P_0(N)$. The mean of a sum is the sum of the means, even when the terms are correlated, so $F$ has mean $P_0(N)$ too.

With your numbers,

$$m=\pi\,(2\ \mathrm{nm^{-2}})(0.30\ \mathrm{nm})^2=0.5655,\qquad P_0=e^{-0.5655}=0.568,$$

which is 57 percent. The density of isolated hydroxyls is $2\times0.568=1.14\ \mathrm{nm^{-2}}$. A direct count over 192,000 randomly placed hydroxyls gave an isolated fraction of 0.568 as well.

**Where the missing 13 percentage points went**

The probability of having $k$ neighbours is binomial:

$$P_k(N)=\binom{N-1}{k}\left(\frac mN\right)^k\left(1-\frac mN\right)^{N-1-k}.$$

For fixed $k$ and large $N$, the product $(N-1)(N-2)\cdots(N-k)/N^k$ tends to 1 and the last factor tends to $e^{-m}$. Hence

$$P_k=\frac{m^k}{k!}\,e^{-m}.$$

So $P_1=0.5655\times0.5681=0.321$, and the share with two or more neighbours is $1-0.568-0.321=0.111$. The probability of having at least one neighbour is $0.321+0.111=0.432$, while the average number of neighbours is

$$m=P_1+2P_2+3P_3+\dots=0.5655 .$$

The difference, about 0.13, is the repeated counting in your argument. Your result $1-m$ is the start of the series $e^{-m}=1-m+m^2/2-\dots$. It is a good approximation for $m\ll1$, and here $m$ is not small enough.

**Does one sample really show 57 percent?**

An expected fraction describes a single surface well if the scatter between samples is small. For two hydroxyls a distance $s>r$ apart, both are isolated if the other $N-2$ avoid both discs. Let $U(s)$ be the area covered by the two discs together. For $s\ge2r$ they are separate and $U=2\pi r^2$. For $s<2r$ they overlap in a lens made of two equal circular segments, each of half-angle $\alpha=\arccos(s/2r)$ and area $r^2(\alpha-\sin\alpha\cos\alpha)$. Therefore

$$U(s)=2\pi r^2-2r^2\arccos\frac{s}{2r}+\frac s2\sqrt{4r^2-s^2}\qquad(s<2r).$$

The second hydroxyl is uniform over the surface, so the probability that both are isolated is

$$P_{\rm both}=\frac1A\int_r^{2r}2\pi s\left(1-\frac{U(s)}A\right)^{N-2}ds
+\left(1-\frac{4m}{N}\right)\left(1-\frac{2m}{N}\right)^{N-2}.$$

The factor $1-4m/N$ is the share of the surface beyond $2r$, since $4\pi r^2/A=4m/N$. Separations below $r$ contribute nothing.

Since $X_i^2=X_i$, the square of the sum contains $N$ terms of mean $P_0(N)$ and $N(N-1)$ terms of mean $P_{\rm both}$. Thus

$$\operatorname{Var}F=\frac{P_0(N)}N+\left(1-\frac1N\right)P_{\rm both}-P_0(N)^2 .$$

Now expand to order $1/N$. The integral term is already of that order, because $1/A=\rho/N$. The other pieces are

$$\left(1-\frac{4m}{N}\right)\left(1-\frac{2m}{N}\right)^{N-2}\simeq e^{-2m}\left(1-\frac{2m^2}{N}\right),$$

$$P_0(N)^2\simeq e^{-2m}\left(1+\frac{2m-m^2}{N}\right).$$

The terms of order 1 cancel. Multiplying the rest by $N$, and including $-P_{\rm both}/N\simeq-e^{-2m}/N$, gives

$$N\operatorname{Var}F\;\to\;e^{-m}-(1+m)^2e^{-2m}+\rho\int_r^{2r}2\pi s\,e^{-\rho U(s)}\,ds .$$

The right side does not depend on $N$, so the scatter falls as $1/\sqrt N$. For a patch of side 10 nm with 200 hydroxyls, the full variance formula gives a standard deviation of 0.043, and repeated random placement gave the same value. Individual patches therefore typically differ from 57 percent by about 4 percentage points. For a side of 100 nm with 20,000 hydroxyls, the standard deviation is 0.004. Both values hold the number of hydroxyls in the patch fixed and join its opposite edges. In a patch cut from a larger film the number varies as well, and the scatter is somewhat larger.

**A second view: the nearest neighbour**

The argument for the empty disc holds for any radius $s$. The probability that the nearest neighbour lies beyond $s$ is therefore $S(s)=e^{-\pi\rho s^2}$. Setting $S=1/2$ gives the median distance:

$$s_{1/2}=\sqrt{\frac{\ln2}{\pi\rho}}=0.332\ \mathrm{nm}.$$

Half of the hydroxyls have their nearest neighbour beyond 0.332 nm, so more than half must be isolated at 0.30 nm. This already rules out 43.5 percent. The mean distance follows by integrating $-s\,S'(s)$ by parts, where the boundary terms vanish:

$$\langle s\rangle=\int_0^\infty e^{-\pi\rho s^2}ds=\frac1{2\sqrt\rho}=0.354\ \mathrm{nm}.$$

**How sensitive is the result?**

Differentiating $\ln P_0=-\pi\rho r^2$ gives, for small changes,

$$\frac{dP_0}{P_0}=-m\left(\frac{d\rho}\rho+2\frac{dr}r\right).$$

A relative change in radius counts twice as much as the same relative change in density. At fixed density, $r=0.28$ nm gives 61 percent and $r=0.32$ nm gives 53 percent. For $m\to0$ every hydroxyl is isolated; for large $m$ the isolated fraction vanishes exponentially.

**Can you use it for a real oxide?**

Use it as a reference for ideal randomness, not as a prediction. Consider an amorphous In2O3 film, partly dehydroxylated before deposition. The density of 2 nm⁻² is carried over from your exercise as an assumption; the real value depends on how the film was prepared. One assumption that clearly fails is that hydroxyls are points free to sit anywhere: in crystalline In2O3 the closest oxygens are roughly 0.28 nm apart, nearly the neighbour radius itself, and I take that distance as a guide for the amorphous film. If hydroxyls may still sit anywhere beyond that distance, the isolated fraction rises from 57 to about 92 percent. If they occupy a regular lattice of sites, it can fall instead. Both cases are worked out below. The following estimates all keep $r=0.30$ nm and a final mean density of 2 nm⁻². They are model results, not measurements.

*Finite size.* Suppose no two hydroxyls can be closer than $d<r$. Neighbours can then lie only in the ring between $d$ and $r$. If the density in that ring were still $\rho$, with independent positions, the isolated fraction would be

$$P_0\approx e^{-\pi\rho(r^2-d^2)} .$$

I compared this with a simulation that places hydroxyls one after another and refuses any trial closer than $d$ to an earlier one:

- $d=0.20$ nm: simulation 0.71, ring estimate 0.73
- $d=0.25$ nm: simulation 0.82, ring estimate 0.84
- $d=0.28$ nm: simulation 0.92, ring estimate 0.93

With $d=0$ the placement is ideally random. The same simulation then gave 0.560 instead of 0.568, a sampling deviation: for its eight runs of 1800 hydroxyls the variance formula above gives a standard error of about 0.005. In the three cases above the estimate is higher than the simulation by 0.01 to 0.02. The estimate rests on two approximations, a density $\rho$ in the ring and independent positions there, and this comparison does not separate their effects.

*Fixed sites.* The simulation above lets a hydroxyl sit anywhere beyond $d$, but on an oxide it needs an oxygen site. As an illustration, not a model of the In2O3 surface, take a triangular lattice of sites with spacing $\ell=0.28$ nm. It has $2/(\sqrt3\,\ell^2)=14.7$ sites per nm², so a share $2/14.7=0.136$ is occupied. Each site has six neighbouring sites within 0.30 nm; the next ones, at 0.48 nm, are too far away to count. If the sites are filled at random, the isolated fraction on a large surface is

$$(1-0.136)^6=0.42 .$$

This is below 57 percent, although the minimum distance and the density are the same as in the case that gave 0.92. The minimum distance alone does not even fix the direction of the shift.

*Thermal history.* On heating, two nearby hydroxyls can condense, releasing water and leaving an oxygen behind. This removes close pairs preferentially. As a limiting model, start with random points at 4 nm⁻², where the isolated fraction is $e^{-2m}=0.568^2=0.32$, and remove the closest surviving pair repeatedly until 2 nm⁻² remain. The last pair removed is about 0.26 nm apart on average, and 85 percent of the survivors are isolated. The final density alone therefore does not fix the answer. This model leaves out finite size, so its shift must not simply be added to the one from finite size.

*Patchiness.* This works the other way. Let half the area have 1 nm⁻² and half 3 nm⁻², in regions much wider than $r$. Three quarters of the hydroxyls sit in the dense half, so the average must be weighted by hydroxyls:

$$\frac{1\cdot e^{-0.2827}+3\,e^{-3\times0.2827}}{1+3}=0.51 .$$

In general, with $a=\pi r^2$, the number of isolated hydroxyls per area is $f(\rho)=\rho e^{-a\rho}$, and $f''(\rho)=a(a\rho-2)e^{-a\rho}$. This is negative while $a\rho<2$, so in that range spreading the density around a fixed mean lowers the isolated fraction.

*Roughness.* If 2 nm⁻² refers to projected area and the true area is 1.1 times larger, the density along the surface falls by that factor. For a locally flat surface, with distances measured along it, the fraction is $e^{-0.5655/1.1}=0.60$.

For your exercise, the answer is $e^{-0.5655}=57$ percent, under the stated independent placement. For a film, you need at least the hydroxyl density, the arrangement of the sites that hydroxyls can occupy, and the way the surface was prepared before you can quote a fraction. The numerical output below lists the simulated values behind these comparisons.

## Numbers as computed

```
Hydroxyl density: 2.0 nm^-2
Neighbour radius: 0.30 nm
Disc area: 0.2827 nm^2
Mean neighbour number m: 0.5655
Isolated fraction, formula: 0.5681
Isolated fraction, formula: 56.8 percent
Isolated fraction, simulation: 0.5676
Simulated hydroxyls in total: 192000
Linear guess 1 - m: 0.4345
Exactly one neighbour, formula: 0.3212
Exactly one neighbour, simulation: 0.3212
Two or more neighbours, formula: 0.1107
Two or more neighbours, simulation: 0.1112
Isolated hydroxyl density: 1.136 nm^-2
Mean nearest distance, formula: 0.3536 nm
Mean nearest distance, simulation: 0.3528 nm
Median nearest distance, formula: 0.3321 nm
Median nearest, simulation: 0.3322 nm
Small patch: side 10 nm, N = 200
Small patch mean fraction, formula: 0.5692
Small patch mean, simulation: 0.5689
Small patch spread, formula: 0.0431
Small patch spread, simulation: 0.0429
Spread for 100 nm side, N = 20000: 0.0043
Log slope with density: -0.5655
Log slope with radius: -1.1310
Isolated fraction for r = 0.28 nm: 0.6110
Isolated fraction for r = 0.32 nm: 0.5255
Minimum distance 0.00 nm: simulation 0.560, annulus estimate 0.568
Minimum distance 0.20 nm: simulation 0.706, annulus estimate 0.730
Minimum distance 0.25 nm: simulation 0.820, annulus estimate 0.841
Minimum distance 0.28 nm: simulation 0.921, annulus estimate 0.930
Patch densities: 1 and 3 nm^-2
Patchy isolated fraction, formula: 0.5096
Patchy isolated fraction, simulation: 0.5061
True-to-projected area ratio: 1.1
Rough-surface fraction, formula: 0.5981
Rough-surface fraction, simulation: 0.5957
Density before heating: 4.0 nm^-2
Last condensed pair distance: 0.263 nm
Isolated fraction after condensation: 0.846
```
